\section*{Why an oversized grain does not outrun a coarsening matrix}

\section{Oversized grains in a coarsening film}

\subsection{What dimensions fix}

Grain growth driven by boundary energy has one material constant, $k=\alpha M\sigma$, where $M$ is the boundary mobility, $\sigma$ the boundary energy per area and $\alpha$ a geometric factor, set to 1 for three-dimensional grains. Its dimension is length$^2$/time. If the matrix has a single length, the critical radius $R_c$ at which a grain neither grows nor shrinks, its coarsening rate must have the form
\begin{equation}
\frac{dR_c}{dt}=s\,\frac{k}{R_c},
\label{eq:dim}
\end{equation}
with $s$ a pure number in a self-similar state. Likewise, the speed of one grain of radius $R$ is $k/R_c$ times a function of $u=R/R_c$. The question of abnormal growth is then whether $u$ rises or falls. Here a grain is said to grow abnormally if $u$ keeps rising, so that it outruns the matrix.

Hillert's mean-field theory supplies the function:
\begin{equation}
\frac{dR}{dt}=k\left(\frac1{R_c}-\frac1R\right)=\frac{k}{R_c}\left(1-\frac1u\right).
\label{eq:law}
\end{equation}
The bracket times $\sigma$ is the net capillary pressure, and speed is mobility times pressure. Every grain sees the same average surroundings. An ordinary grain has the same $M$ and $\sigma$ as the rest and differs in size alone. I take it to be isolated, with negligible volume, in a matrix without drag whose grains are small compared with the film thickness.

The critical radius is not free. The total volume is constant, so $\sum R^2\,dR/dt=0$. Inserting Eq.~\eqref{eq:law} gives $\sum(R^2/R_c-R)=0$, hence
\begin{equation}
R_c=\frac{\langle R^2\rangle}{\langle R\rangle}.
\label{eq:rc}
\end{equation}

\subsection{Why the relative size falls}

Let $x=\ln(R_c/R_{c0})$ measure the progress of coarsening, with $R_{c0}$ the initial critical radius. From Eq.~\eqref{eq:dim}, $dx/dt=sk/R_c^2$. Since $\ln u=\ln R-\ln R_c$,
\begin{equation}
\frac{du}{dx}=u\left(\frac{1}{R}\frac{dR/dt}{dx/dt}-1\right)
=\frac{1}{s}\left(1-\frac1u\right)-u .
\label{eq:flow}
\end{equation}
The first term is the growth that the grain achieves; the second is the growth it needs merely to keep pace. Hillert's steady state has $s=1/4$, as shown in the next subsection. Then
\begin{equation}
\frac{du}{dx}=\frac{4u-4-u^2}{u}=-\frac{(u-2)^2}{u}.
\label{eq:main}
\end{equation}
This is negative on both sides of $u=2$. A grain above 2 falls toward 2; a grain below 2 falls away from it and eventually vanishes.

The physical reason lies in the two terms. In units of $k/R_c$, the available speed is $1-1/u$, while the speed needed to hold $u$ is $u/4$. The available speed saturates, because the curvature $1/R$ of a very large grain is negligible beside $1/R_c$, so that the grain gains at most the pressure $\sigma/R_c$ supplied by the matrix. The needed speed rises in proportion to size. At $u=5$ the grain has 0.80 and needs 1.25. At $u=2$ both equal $1/2$, and the curves touch without crossing.

The grain does not stop: Eq.~\eqref{eq:law} gives $dR/dt>0$ whenever $u>1$. For $u>4/3$, and so for any grain above 2, it grows faster than $R_c$ in nanometres per second; a grain above 2 nevertheless grows more slowly than $R_c$ in per cent per second.

\subsection{Why the matrix coarsens at $s=1/4$}

Write Eq.~\eqref{eq:flow} as $du/dx=v(u)$ with
\begin{equation}
v(u)=-\frac{su^2-u+1}{su},\qquad
u_\pm=\frac{1\pm\sqrt{1-4s}}{2s},
\end{equation}
where $u_\pm$ are the zeros of $v$. In a self-similar state the volume is proportional to the number of grains times $R_c^3$, so the number falls as $e^{-3x}$. Let $G(u)$ be the fraction of grains larger than $u$. Grains do not cross one another in size, so those above $u$ at $x$ are those above $u+v\,dx$ at $x+dx$:
\begin{equation}
G(u)=e^{-3dx}\,G(u+v\,dx)\quad\Rightarrow\quad v\,G'=3G .
\label{eq:G}
\end{equation}

\emph{Faster coarsening, $s>1/4$.} The roots are complex and $v<0$ for all $u$. At large $u$, $v\to-u$, so $G\propto u^{-3}$ and the density $-G'\propto u^{-4}$. The volume $\int u^3(-G')\,du$ then diverges logarithmically, and such a state is impossible.

\emph{Slower coarsening, $s<1/4$.} Here $v>0$ between $u_-$ and $u_+$. Steady distributions that end at $u_-$ do exist. But their upper edge is unstable: a grain placed slightly above $u_-$ moves away from it, is drawn to $u_+$ and then keeps $R\approx u_+R_c$. Its share of the fixed total volume grows as $R_c^3$, which cannot continue without destroying the assumed state. For $s=0.24$ the roots are 1.667 and 2.500.

\emph{The marginal case, $s=1/4$.} The roots merge at 2. A steady population above 2 would again have the divergent $u^{-4}$ tail, so the distribution ends at 2. This is Hillert's state. A stray grain just above the edge now drifts back toward it instead of away from it. Its volume share still rises as the matrix coarsens, so the state describes the matrix only while that share is small. The argument identifies it as marginal; it does not prove that every initial distribution reaches it, and some do not. Near the edge of a slower state $G\propto(u_--u)^{3/v'(u_-)}$ with $v'(u_-)=1/(su_-^2)-1$, and a matrix that starts with a sharp upper edge keeps the exponent of that edge. A density that is finite at the edge makes $G$ linear there, which gives $s=0.16$, $u_-=1.25$ and $u_+=5$. An isolated grain at $u=3$ then rises toward 5 for as long as its volume is negligible.

For $u<2$, a grain vanishes after $x$ has advanced by
\begin{align}
X(u)&=\int_0^u\frac{u'\,du'}{(2-u')^2}
=\int_{2-u}^{2}\left(\frac{2}{y^2}-\frac1y\right)dy\nonumber\\
&=\frac{2}{2-u}-1-\ln\frac{2}{2-u},
\end{align}
where $y=2-u'$. Equation~\eqref{eq:G} with $G(0)=1$ gives $G=e^{-3X}$, and differentiation gives the density
\begin{equation}
p(u)=-G'(u)=\frac{3u\,(2e)^3}{(2-u)^5}\exp\left(-\frac{6}{2-u}\right).
\end{equation}
Its mean is $\langle u\rangle=8/9$, so $R_c$ is $9/8$ of the mean radius.

This picture was tested with a population started from this distribution, in which $R_c$ was recomputed from Eq.~\eqref{eq:rc} at each time step, without imposing a value of $s$. While $R_c$ grew fivefold, the measured rate was $s=0.2500$. A grain of zero weight that started at $u=5$ ended at $u=3.352$, and its relative size fell at every step.

\subsection{How slowly it approaches two}

With $s=1/4$, Eq.~\eqref{eq:dim} gives $dR_c^2/dt=2R_c\,dR_c/dt=k/2$, so
\begin{equation}
R_c^2=R_{c0}^2+\tfrac12kt .
\label{eq:time}
\end{equation}
For the oversized grain let $w=u-2$. Equation~\eqref{eq:main} becomes $dx=-(w+2)\,dw/w^2$. Integration from the initial value $w_0$ yields
\begin{equation}
\ln\frac{R_c}{R_{c0}}=\ln\frac{w_0}{w}+\frac2w-\frac2{w_0}.
\label{eq:path}
\end{equation}
The right side diverges as $w\to0$, so $u=2$ is never reached. At late times the term $2/w$ dominates and $w\approx2/\ln(R_c/R_{c0})$; this form sets in slowly, and for $w_0=3$ it is still 12\% low at $w=0.1$. The slowness comes from the double root: near 2 the restoring rate is quadratic in $w$, not linear.

Equation~\eqref{eq:path} contains no $k$. Mobility, and with it temperature, sets the clock but not the path of $u$ against $R_c$, provided all boundaries share the same mobility.

\subsection{Numbers for a plated copper film}

Take a copper film 1000~nm thick, annealed near 373~K, with rough values $\sigma=0.6$~J/m$^2$ and an effective $M=2\times10^{-17}$~m$^4$/(J\,s). Then
\[
k=(2\times10^{-17})(0.6)\ \mathrm{m^2/s}=12\ \mathrm{nm^2/s}.
\]
Initially $R_c=20$~nm and the oversized grain has $R=100$~nm, so $u=5$. The matrix is taken to be in Hillert's state from the start; other initial size distributions give other values of $s$ and a different path of $u$. The initial speeds are
\begin{align*}
\frac{dR}{dt}&=12\left(\frac1{20}-\frac1{100}\right)=0.48\ \mathrm{nm/s},\\
\frac{dR_c}{dt}&=\frac{12}{4\times20}=0.15\ \mathrm{nm/s}.
\end{align*}
Divided by the radii, they are 0.0048~s$^{-1}$ for the grain and 0.0075~s$^{-1}$ for the matrix. The grain is ahead in the first measure and behind in the second.

By Eq.~\eqref{eq:time}, $R_c$ reaches 100~nm after $2(100^2-20^2)/12=1600$~s. The path is:
\begin{center}
\begin{tabular}{rrrr}
$t$ (s) & $R_c$ (nm) & $R$ (nm) & $u$\\
0 & 20 & 100 & 5.00\\
200 & 40 & 162 & 4.05\\
533 & 60 & 221 & 3.68\\
1000 & 80 & 279 & 3.48\\
1600 & 100 & 335 & 3.35
\end{tabular}
\end{center}
The matrix has grown by a factor 5.00 and the grain by 3.35. The last row can be checked in Eq.~\eqref{eq:path}: with $w=1.352$, $\ln(3/1.352)+2/1.352-2/3=1.61=\ln5$.

A micrograph would still show a conspicuous grain. The gap $R-R_c$ has widened from 80 to 235~nm, and the grain's volume has risen by $3.35^3\approx38$. Falling relative size is therefore compatible with a rising volume share. Reaching $u=3$ would require $R_c=228$~nm, when the grain's diameter, $2\times3\times228\approx1370$~nm, would already exceed the film thickness. Reaching $u=2.1$ would require $R_c$ to grow by a factor $7\times10^9$. Two is the direction of the motion, not a size to expect after an anneal.

\subsection{What can make a grain outrun the matrix}

\emph{A mobility advantage.} Let the grain's boundaries be $m$ times as mobile as the others, with the matrix unchanged. The first term of Eq.~\eqref{eq:flow} is multiplied by $m$:
\begin{equation}
\frac{du}{dx}=4m\left(1-\frac1u\right)-u=-\frac{u^2-4mu+4m}{u}.
\end{equation}
For $m>1$ the roots are $2m\pm2\sqrt{m(m-1)}$, and a grain above the lower root tends to the upper one. For $m=1.2$ this is 3.38, so a grain at $u=5$ still loses relative size; for $m=2$ it is 6.83, and the same grain gains. Even then $u$ stays finite as long as the matrix keeps coarsening in its steady state. Setting $du/dx=0$ gives the advantage needed to hold a given size,
\begin{equation}
m_{\rm hold}=\frac{u^2}{4(u-1)}=1+\frac{(u-2)^2}{4(u-1)},
\label{eq:hold}
\end{equation}
which is $25/16\approx1.56$ at $u=5$ and 1.19 at $u=3.35$.

\emph{A frozen matrix.} Suppose that something holds $R_c$ at 20~nm but leaves the oversized grain free. Equation~\eqref{eq:law} then gives $dt=(R_c/k)\,R\,dR/(R-R_c)$. Writing $R/(R-R_c)=1+R_c/(R-R_c)$ and integrating from the initial radius $R_0$,
\begin{equation}
t=\frac{R_c}{k}\left[R-R_0+R_c\ln\frac{R-R_c}{R_0-R_c}\right].
\end{equation}
The grain's diameter equals the film thickness, $R=500$~nm, after $(20/12)[400+20\ln6]\approx726$~s, when $u=25$. In the coarsening matrix, with the same $k$ and the same starting sizes, it has $R=247$~nm and $u=3.58$ at that time. This comparison isolates the cause: an ordinary grain fails to become abnormal because the matrix grows too, which both lengthens the yardstick and reduces the driving pressure. The frozen case is a best case for the grain, since a real drag would usually act on its boundaries as well.

\subsection{How far the model carries over to real films}

The inputs are rough. The mobility was chosen so that coarsening takes about half an hour, and impurities can change it strongly; by Eq.~\eqref{eq:time} the time to a given $R_c$ scales as $1/k$. The neglected effects compare as follows at the end of the anneal, when the net capillary pressure on the grain is 4.2~MPa.
\begin{itemize}
\item \emph{Thickness.} The diameter $2R_c$ is 0.20 of the film thickness, and that of the oversized grain 0.67. The matrix is only roughly three-dimensional, since about a fifth of its grains reach a surface; the large grain avoids both surfaces only if it is centred in the middle third of the film.
\item \emph{Surface energy.} A grain through the full thickness $h$ has two surfaces. A difference $\Delta\gamma=0.1$~J/m$^2$ gives $2\Delta\gamma/h=0.20$~MPa.
\item \emph{Strain energy.} At equal biaxial strain $\varepsilon$ the energy density is the biaxial modulus times $\varepsilon^2$. With 260~GPa for (111) grains, 115~GPa for (100) grains and $\varepsilon=10^{-3}$, the difference is 0.145~MPa.
\item \emph{Particle drag.} A volume fraction $f=10^{-3}$ of particles of radius $r=10$~nm gives $3f\sigma/(2r)=0.09$~MPa, about 2\% of the capillary pressure on the grain. It also slows the matrix; applied to all boundaries, it raises the final $u$ slightly, to about 3.39.
\item \emph{The grain's own volume.} With one such grain per $4.9\times10^5$ initial grains, it would fill 1\% of the volume at the end. Counting that volume changes the final $u$ from 3.352 to 3.348.
\end{itemize}
If the surface and strain terms both favoured the grain, and the surface term is counted in full although the grain does not yet span the film, they would act at that moment like a mobility advantage of $1+0.345/4.21=1.08$, less than the 1.19 needed. They need not add, because the two terms can favour different textures. The margin depends on the rough inputs: holding $u$ at that moment takes 0.82~MPa, which the two terms reach together at $\varepsilon\approx2\times10^{-3}$. Stored defect energy is not included in the list; a difference in dislocation density of $10^{15}$~m$^{-2}$ would give about $\tfrac12\mu b^2\rho\approx1.6$~MPa (shear modulus $\mu=48$~GPa, Burgers vector $b=0.256$~nm), more than the pressure needed. As $R_c$ grows, however, capillary pressure falls roughly as $1/R_c$, so a fixed orientation-dependent pressure gains weight.

Another assumption exposed in real copper is that of equal boundaries, since mobility depends on misorientation and on segregated impurities. A twofold advantage already moves the long-term relative size from 2 to 6.83. Narrow damascene lines lie outside this calculation, because their walls limit the grains in two directions.

\subsection{What to do about it}

Follow the ratio of the large grain's radius to $R_c$, not its absolute size. Estimate $R_c$ from Eq.~\eqref{eq:rc} using three-dimensional radii; radii read from a cross-section need conversion first. A falling ratio above 2 is what size alone produces in this model once the matrix coarsens at Hillert's rate $s=1/4$. A rising ratio calls for another cause: a mobility or energy advantage, an orientation-dependent pressure, or a matrix that coarsens with $s<1/4$. The last can happen without any drag: a matrix that starts with a narrow range of sizes coarsens slowly at first, so the ratio rises. With a smooth upper tail the rise is temporary; with a sharp upper edge the matrix can stay at $s<1/4$, and the ratio then settles at $u_+>2$ instead of falling toward 2.

If very large grains are wanted, seeding the film with a few bigger but otherwise ordinary grains gives a lead that shrinks in relative terms, as long as they fill little of the volume and the matrix coarsens at Hillert's rate. Stalling the matrix while the selected grains remain mobile is far more effective, provided the drag does not stop them too. If uniform grains are wanted, the same reasoning warns against a matrix that stalls early while a few boundaries stay free. The full set of values is given in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
boundary energy (rough) = 0.6 J/m^2
effective mobility (rough) = 2.0e-17 m^4/(J s)
k = 12.00 nm^2/s; film thickness = 1000 nm
initial Rc = 20 nm, R = 100 nm, u = 5.00
initial dR/dt: oversized 0.480, Rc 0.150 nm/s
initial relative rate: oversized 0.00480 1/s
initial relative rate: Rc        0.00750 1/s
time (s)   Rc (nm)   R (nm)   u
     0.0     20.0    100.0  5.000
   200.0     40.0    161.9  4.046
   533.3     60.0    221.0  3.684
  1000.0     80.0    278.7  3.483
  1600.0    100.0    335.2  3.352
growth factors over the anneal: Rc 5.00, R 3.35
population: s overall = 0.2500, late = 0.2500
population: final u of oversized grain = 3.352
steady distribution: mean u = 0.8889, mean u^3 = 0.9567
to reach u = 3.0: Rc must grow by 11.4, to 228 nm
to reach u = 2.5: Rc must grow by 168, to 3.36e+03 nm
to reach u = 2.1: Rc must grow by 7.47e+09, to 1.49e+11 nm
grain with u = 1.5 vanishes when Rc has grown by 5.021
s = 0.24: roots u = 1.667 and 2.500
tail u^3*N(>u), ratio 1e5 to 1e4: s=0.25 0.9989, s=0.26 0.9990
mobility advantage 1.2: u tends to 3.380
mobility advantage 2.0: u tends to 6.828
advantage that holds u = 5.00: 1.562
advantage that holds u = 3.35: 1.194
frozen matrix: grain diameter equals thickness at 726 s, u = 25.0
growing matrix at that time: Rc = 69.0 nm, R = 247.1 nm, u = 3.582
final diameter/thickness: 2Rc 0.20, oversized 0.67
initial grains per oversized grain for 1% final volume: 4.92e+05
final u with that volume counted = 3.348
net capillary pressure: start 24.0, end 4.21 MPa
rough inputs: surface-energy difference 0.1 J/m^2, strain 1e-03
rough inputs: particle fraction 1e-03, radius 10 nm
Cu biaxial moduli: (100) 115, (111) 260 GPa
surface-energy pressure = 0.200 MPa
strain-energy pressure = 0.145 MPa
particle drag pressure = 0.090 MPa
surface + strain at the end act like an advantage of 1.082
\end{verbatim}
